**Time-dependent Smoluchowski recombination of vacancies and interstitials**

For initially uncorrelated defects, the recombination coefficient is $k(t)=4\pi RD\,[1+R/\sqrt{\pi Dt}]$, where $R$ is the capture radius and $D=D_I+D_V$ is the sum of the interstitial and vacancy diffusion constants. It comes within one percent of its steady value at $t=10^4R^2/(\pi D)$. The program asserts that the pair density satisfies the two-particle diffusion equation, using finite differences in all six coordinates. A finite-volume diffusion solver, which does not use the analytic solution, tests the pair density, $k(t)$, the one-percent time, the decay of equal concentrations and the capture of close pairs. The same solver tests the late-time law with screened attraction and with a barrier, and a hop-by-hop evolution tests it for finite hops. For rough parameters in the regime of silicon at 800 °C, the output gives a one-percent time of 79 μs, with 0.51 percent of the defects recombined by then at an initial concentration of $10^{15}$ cm⁻³. The assumed attraction lengthens this time to 0.39 ms, and the assumed barrier shortens it to about 10 μs.

## Numerical check

```python
"""Smoluchowski recombination of initially uncorrelated vacancies and interstitials.

Result under test: k(t) = 4 pi R D [1 + R/sqrt(pi D t)], which is within a
fraction eps of its steady value from t = R^2/(pi D eps^2) onwards.
R: capture radius; D = D_I + D_V: relative diffusion constant;
g(r,t): pair density at separation r divided by its uncorrelated value;
u(r): pair interaction energy divided by k_B T;
R_eff: radius of the plain absorbing sphere with the same steady capture rate.
The numerical diffusion solver works in units R = 1, D = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import erfc

pi = np.pi


def g_formula(r, t, radius=1.0, diff=1.0):
    return 1 - radius / r * erfc((r - radius) / np.sqrt(4 * diff * t))


def k_formula(t, radius=1.0, diff=1.0):
    return 4 * pi * radius * diff * (1 + radius / np.sqrt(pi * diff * t))


def time_within(eps, radius=1.0, diff=1.0):
    return radius**2 / (pi * diff * eps**2)


class RadialDiffusion:
    """Finite-volume diffusion outside an absorbing sphere, exact in time.

    The unknown is phi = g exp(u); phi = 0 at r = 1 and phi = 1 at r_max.
    """

    def __init__(self, u, r_max=2500.0, n=900):
        q = np.linspace(0, np.log(1 + (r_max - 1) / 0.3), n + 2)
        edge = 1 + 0.3 * np.expm1(q)
        x, w = np.polynomial.legendre.leggauss(4)
        half = np.diff(edge) / 2
        pts = (edge[1:] + edge[:-1])[:, None] / 2 + half[:, None] * x
        resist = half * ((np.exp(u(pts)) / pts**2) @ w) / (4 * pi)
        self.cond = 1 / resist
        self.r = edge[1:-1]
        self.weight = (4 * pi * self.r**2 * np.exp(-u(self.r))
                       * (edge[2:] - edge[:-2]) / 2)
        diag = (self.cond[:-1] + self.cond[1:]) / self.weight
        off = -self.cond[1:-1] / np.sqrt(self.weight[:-1] * self.weight[1:])
        self.lam, self.vec = eigh_tridiagonal(diag, off)
        self.steady = np.cumsum(resist)[:-1] / resist.sum()
        self.r_eff = 1 / (4 * pi * resist.sum() + 1 / r_max)
        self.start = np.exp(u(self.r)) - self.steady

    def evolve(self, phi, t):
        root = np.sqrt(self.weight)
        amp = self.vec.T @ (root * phi)
        return self.vec @ (np.exp(-self.lam * t) * amp) / root

    def profile(self, t):
        return self.steady + self.evolve(self.start, t)

    def rate(self, t):
        return self.cond[0] * self.profile(t)[0]

    def one_percent_time(self):
        target = 1.01 * 4 * pi * self.r_eff
        return brentq(lambda t: self.rate(t) - target, 50, 1e5, rtol=1e-8)


# The pair equation, differentiated in the six coordinates of both defects.
def joint(coords, t):
    return g_formula(np.linalg.norm(coords[:3] - coords[3:]), t)


coords = np.array([1.1, 0.4, -0.3, -0.5, 0.9, 0.7])
mobility = np.array([0.8] * 3 + [0.2] * 3)
step, t_test = 1e-3, 0.7
operator = 0.0
for axis in range(6):
    shift = np.zeros(6)
    shift[axis] = step
    operator += mobility[axis] * (joint(coords + shift, t_test)
                                  - 2 * joint(coords, t_test)
                                  + joint(coords - shift, t_test)) / step**2
time_slope = (joint(coords, t_test + step)
              - joint(coords, t_test - step)) / (2 * step)
assert abs(time_slope) > 1e-2
assert abs(operator - time_slope) < 1e-5

# Profile, capture coefficient and one-percent time from the diffusion solver.
plain = RadialDiffusion(lambda r: 0 * r)
for t in (0.05, 1.0, 30.0, 3000.0):
    assert np.max(np.abs(plain.profile(t) - g_formula(plain.r, t))) < 2e-3
    assert abs(plain.rate(t) / k_formula(t) - 1) < 3e-3
t_plain_numeric = plain.one_percent_time()
assert abs(t_plain_numeric / time_within(0.01) - 1) < 0.01

# Decay of equal concentrations, driven by the numerical capture coefficient.
c_start, t_end = 0.01, 50.0
decay = solve_ivp(lambda s, c: -2 * s * plain.rate(s * s) * c**2,
                  (0, np.sqrt(t_end)), [c_start], rtol=1e-6, atol=1e-10)
c_formula = 1 / (1 / c_start + 4 * pi * (t_end + 2 * np.sqrt(t_end / pi)))
assert abs(decay.y[0, -1] / c_formula - 1) < 3e-3

# Capture of a correlated pair born at one separation.
j = np.argmin(np.abs(plain.r - 4))
born = np.zeros_like(plain.r)
born[j] = 1 / plain.weight[j]
for t in (5.0, 3000.0):
    captured = 1 - np.sum(plain.weight * plain.evolve(born, t))
    assert abs(captured - (1 - g_formula(plain.r[j], t))) < 2e-3

# Example parameters: rough values in the regime of silicon at 800 C.
temp = 1073.15                 # K
D_I, D_V = 1e-7, 1e-9          # cm2/s
R_nm = 0.5                     # nm
c0 = 1e15                      # cm^-3, each kind
eps_r = 12.0                   # relative permittivity
carriers = 2e18                # cm^-3, electrons and holes each
barrier, width_nm = 0.2, 0.25  # eV, nm
hop_nm = 0.235                 # nm
born_nm = 2.0                  # nm

D = D_I + D_V
R = R_nm * 1e-7
kT = const.k * temp / const.e
k_steady = 4 * pi * R * D
t1 = time_within(0.01, R, D)
length_nm = np.sqrt(D * t1) * 1e7
loss = k_steady * c0 * (t1 + 2 * R * np.sqrt(t1 / (pi * D)))
fraction = loss / (1 + loss)
c_half = c0 / loss
neighbours = c0 * 4 * pi / 3 * (D * t1)**1.5

# Interactions: screened attraction of unit charges, and a short-range barrier.
eps_abs = eps_r * const.epsilon_0
coulomb_nm = const.e / (4 * pi * eps_abs * kT) * 1e9
screen_nm = np.sqrt(eps_abs * kT / (const.e * 2 * carriers * 1e6)) * 1e9
attract = RadialDiffusion(
    lambda r: -coulomb_nm / (R_nm * r) * np.exp(-r * R_nm / screen_nm))
repel = RadialDiffusion(
    lambda r: barrier / kT * np.exp(-((r - 1) * R_nm / width_nm)**2))
for case in (attract, repel):
    late_law = time_within(0.01, case.r_eff)
    assert abs(case.one_percent_time() / late_law - 1) < 0.02
    assert abs(case.r_eff - 1) > 0.2

# Finite hops: isotropic, fixed length, captured on landing inside the sphere.
# r*g is averaged over [r-hop, r+hop]; far away it tends to r - R + offset.
m = 40
n = 20 * m
x = (np.arange(n) + 0.5) / m
matrix = np.eye(n)
for row in range(n):
    for col in range(max(0, row - m), row + m + 1):
        share = (0.5 if abs(col - row) == m else 1.0) / (2 * m)
        matrix[row, min(col, n - 1)] -= share
source = np.where(x < 1, (1 - x)**2 / 4, 0.0)
offset = np.linalg.solve(matrix, source)[-1]      # in units of the hop
R_hop = R_nm - offset * hop_nm

# Direct hop-by-hop evolution, in nm with D = 1.
h = hop_nm / m
total = 2 * m + 250 * m + m
r_walk = R_nm + (np.arange(total) - 2 * m + 0.5) * h
f = np.where(r_walk > R_nm, r_walk, 0.0)
tau = hop_nm**2 / 6
for hop in range(1, 2001):
    c = np.concatenate(([0.0], np.cumsum(f)))
    new = (c[2*m:total] - c[:total-2*m]
           + c[2*m+1:total+1] - c[1:total-2*m+1]) / (4 * m)
    if hop in (500, 2000):
        landed = 4 * pi * h * np.sum(r_walk[m:2*m] * new[:m])
        assert abs(landed / tau / k_formula(hop * tau, R_hop) - 1) < 4e-3
    f[2*m:total-m] = new[m:]

hop_time = (hop_nm * 1e-7)**2 / (6 * D)
pair_capture = 1 - g_formula(born_nm * 1e-7, t1, R, D)

print("INPUTS (rough, regime of silicon at 800 C)")
print(f"temperature: {temp:.2f} K;  k_B T: {kT:.4f} eV")
print(f"D_I: {D_I:.2e} cm2/s;  D_V: {D_V:.2e} cm2/s")
print(f"capture radius R: {R_nm:.2f} nm")
print(f"initial concentration of each kind: {c0:.1e} cm^-3")
print("MAIN RESULTS")
print(f"relative diffusion constant D: {D:.3e} cm2/s")
print(f"steady coefficient 4 pi R D: {k_steady:.3e} cm3/s")
print(f"one-percent time, formula: {time_within(0.01):.1f} R^2/D")
print(f"one-percent time, solver: {t_plain_numeric:.1f} R^2/D")
print(f"one-percent time: {t1*1e6:.2f} microseconds")
print(f"ten-percent time: {time_within(0.1, R, D)*1e6:.3f} microseconds")
print(f"diffusion length sqrt(D t) at one percent: {length_nm:.2f} nm")
for t in (1e-8, 1e-7, 1e-6, 1e-5, t1):
    print(f"k/k_steady at {t*1e6:.2f} microseconds: "
          f"{k_formula(t, R, D)/k_steady:.4f}")
print("DEPLETION AND CROWDING AT THE ONE-PERCENT TIME")
print(f"fraction recombined: {100*fraction:.3f} percent")
print(f"c0 for which half would be gone: {c_half:.2e} cm^-3")
print(f"mean number of one kind within sqrt(D t): {neighbours:.3f}")
print("INTERACTIONS LEFT OUT")
print(f"relative permittivity: {eps_r:.1f}")
print(f"electron and hole density, each: {carriers:.1e} cm^-3")
print(f"Coulomb length: {coulomb_nm:.3f} nm; screening: {screen_nm:.2f} nm")
print(f"barrier: {barrier:.2f} eV; its width: {width_nm:.2f} nm")
for name, ratio in (("screened attraction", attract.r_eff),
                    ("barrier", repel.r_eff),
                    ("finite hops", R_hop / R_nm)):
    print(f"{name}: R_eff {ratio*R_nm:.3f} nm, k_steady x {ratio:.3f}, "
          f"one-percent time {t1*ratio**2*1e6:.1f} microseconds")
print("HOPS AND CLOSE PAIRS")
print(f"hop length: {hop_nm:.3f} nm; radius offset: {offset:.4f} hop")
print(f"mean time per hop: {hop_time*1e9:.3f} ns")
print(f"hops by the one-percent time: {t1/hop_time:.3e}")
print(f"continuum k/k_steady after one hop time: "
      f"{k_formula(hop_time, R, D)/k_steady:.2f}")
print(f"pair born at {born_nm:.1f} nm: captured by the one-percent time "
      f"{100*pair_capture:.2f} percent, finally {100*R_nm/born_nm:.2f} percent")
print("tests ok")
```

It prints:

```
INPUTS (rough, regime of silicon at 800 C)
temperature: 1073.15 K;  k_B T: 0.0925 eV
D_I: 1.00e-07 cm2/s;  D_V: 1.00e-09 cm2/s
capture radius R: 0.50 nm
initial concentration of each kind: 1.0e+15 cm^-3
MAIN RESULTS
relative diffusion constant D: 1.010e-07 cm2/s
steady coefficient 4 pi R D: 6.346e-14 cm3/s
one-percent time, formula: 3183.1 R^2/D
one-percent time, solver: 3183.1 R^2/D
one-percent time: 78.79 microseconds
ten-percent time: 0.788 microseconds
diffusion length sqrt(D t) at one percent: 28.21 nm
k/k_steady at 0.01 microseconds: 1.8876
k/k_steady at 0.10 microseconds: 1.2807
k/k_steady at 1.00 microseconds: 1.0888
k/k_steady at 10.00 microseconds: 1.0281
k/k_steady at 78.79 microseconds: 1.0100
DEPLETION AND CROWDING AT THE ONE-PERCENT TIME
fraction recombined: 0.507 percent
c0 for which half would be gone: 1.96e+17 cm^-3
mean number of one kind within sqrt(D t): 0.094
INTERACTIONS LEFT OUT
relative permittivity: 12.0
electron and hole density, each: 2.0e+18 cm^-3
Coulomb length: 1.298 nm; screening: 3.92 nm
barrier: 0.20 eV; its width: 0.25 nm
screened attraction: R_eff 1.114 nm, k_steady x 2.227, one-percent time 390.8 microseconds
barrier: R_eff 0.183 nm, k_steady x 0.365, one-percent time 10.5 microseconds
finite hops: R_eff 0.430 nm, k_steady x 0.860, one-percent time 58.3 microseconds
HOPS AND CLOSE PAIRS
hop length: 0.235 nm; radius offset: 0.2979 hop
mean time per hop: 0.911 ns
hops by the one-percent time: 8.646e+04
continuum k/k_steady after one hop time: 3.94
pair born at 2.0 nm: captured by the one-percent time 24.25 percent, finally 25.00 percent
tests ok
```
